# Two-photon exchange in muonic hydrogen: the subtraction term and magnetic polarizability

## What absorption data leave out

Suppose that the proton-structure shift of a muonic hydrogen level is computed from photoabsorption and electron-scattering data through ordinary dispersion relations. For one of the two Compton amplitudes this fails. At zero frequency the relation can give only a positive amplitude, if its integral converges at all, whereas a free charge scatters long waves with the negative Thomson amplitude. A function of $Q^2$ is missing that absorption data do not supply. Its slope at $Q^2=0$ is the magnetic polarizability $\beta_M$, provided that the Born amplitude is removed first; its values at larger $Q$ need further input.

## Conventions

Atomic units are used, with Gaussian fields and $c=1/\alpha$. Four-vectors are wave vectors, $q^\mu=(\nu,\mathbf q)$ with $\nu=\omega/c$, the metric is $(+,-,-,-)$, and $Q^2=-q^2=\mathbf q^2-\nu^2$. The muon and proton masses enter as $\kappa=m_\mu c$ and $K=Mc$.

The spin-averaged response of the proton to a weak field is written as an effective Lagrangian $\tfrac12A_\mu T^{\mu\nu}A_\nu$. Four symmetric tensors can be built from $g$, $q$ and the rest vector $u=(1,\mathbf 0)$. Current conservation, $q_\mu T^{\mu\nu}=0$, leaves two independent combinations of them:

$$T^{\mu\nu}=\Big(-g^{\mu\nu}+\frac{q^\mu q^\nu}{q^2}\Big)T_1+w^\mu w^\nu T_2,\qquad w=u-\frac{\nu}{q^2}\,q. \tag{1}$$

Both amplitudes are lengths and, by crossing, even in $\nu$. For polarizations transverse to $\mathbf q$ the response is $T_1$. A free charge has the Lagrangian term $-\mathbf A^2/(2Mc^2)$, so its $T_1$ is $-1/(Mc^2)$. Since $w^0=w^2=\mathbf q^2/Q^2$,

$$T^{00}=\frac{\mathbf q^2}{Q^2}\Big(-T_1+\frac{\mathbf q^2}{Q^2}T_2\Big),\qquad T^\mu{}_\mu=-3T_1+\frac{\mathbf q^2}{Q^2}T_2. \tag{2}$$

## From the Compton tensor to the level shift

At leading order, $\alpha^5$, the atomic momenta are neglected beside $\kappa$ and the exchanged momenta. The muon is at rest, $p=(\kappa,\mathbf 0)$, and the shift is $-c\,\phi^2\mathcal A$, where $\mathcal A$ is the forward amplitude and $\phi^2=m_r^3/(\pi n^3)$ the density of the $nS$ state at the origin.

The squared coupling is $1/c$. The two muon vertices give $i^2/c$, the muon propagator and the tensor give $i\cdot i$, and the two photon propagators give $(-4\pi i)^2/q^4$. The product is $-16\pi^2/(c\,q^4)$. The factor $\tfrac12$ in the Lagrangian is cancelled by the two ways of attaching the photons. With $(p-q)^2-\kappa^2=q^2-2\kappa\nu$,

$$\Delta E=-16\pi^2i\,\phi^2\int\!\frac{d^4q}{(2\pi)^4}\,\frac{L_{\mu\nu}T^{\mu\nu}}{q^4(q^2-2\kappa\nu)}. \tag{3}$$

Here $L_{\mu\nu}=\frac{1}{4\kappa}\mathrm{Tr}[(\not p+\kappa)\gamma_\mu(\not p-\not q+\kappa)\gamma_\nu]$. Terms of the trace containing $q_\mu$ or $q_\nu$ vanish by conservation; the rest is $(2p_\mu p_\nu+g_{\mu\nu}\,p\cdot q)/\kappa$. Thus $L\cdot T=2\kappa T^{00}+\nu T^\mu{}_\mu$.

The tensor is even in $q$, so the integrand may be averaged over $q\to-q$. The propagator factor is

$$\frac{1}{-Q^2-2\kappa\nu}=\frac{-Q^2+2\kappa\nu}{Q^4-4\kappa^2\nu^2}.$$

Its even part multiplies $T^{00}$ and its odd part multiplies $\nu T^\mu{}_\mu$. The average is therefore $2\kappa[-Q^2T^{00}+\nu^2T^\mu{}_\mu]/(Q^4-4\kappa^2\nu^2)$. Inserting (2) and $\mathbf q^2=Q^2+\nu^2$, the coefficient of $T_1$ is $(Q^2+\nu^2)-3\nu^2=Q^2-2\nu^2$, and that of $T_2$ is $(\mathbf q^2/Q^2)(\nu^2-\mathbf q^2)=-(Q^2+\nu^2)$.

The poles lie below the positive and above the negative real $\nu$ axis, so the contour can be turned to $\nu=iQ_0$. Then $d\nu=i\,dQ_0$, $Q^2=\mathbf q^2+Q_0^2$, and

$$\Delta E=32\pi^2\kappa\phi^2\!\int\!\frac{d^4Q}{(2\pi)^4}\,\frac{(Q^2+2Q_0^2)T_1-(Q^2-Q_0^2)T_2}{Q^4(Q^4+4\kappa^2Q_0^2)}. \tag{4}$$

In the elastic part the integral is singular at small $Q$. The strongest singularity repeats Coulomb exchange already contained in the wave function. Weaker ones remain when this iteration is removed, so the low-momentum elastic exchange has to be matched to the bound-state calculation. The non-Born part studied below is free of these singularities.

The nonrelativistic limit checks the prefactor. Take a target with one excitation energy $cg$ and transition density $\rho(\mathbf q)$, and keep its charge response alone:

$$T^{00}=\frac1c\,\frac{2g|\rho|^2}{g^2+Q_0^2},\qquad T_1=0,\qquad T_2=\frac{Q^4}{\mathbf q^4}T^{00}.$$

For $Q_0\ll|\mathbf q|$ the last denominator in (4) becomes $4\kappa^2(a^2+Q_0^2)$ with $a=\mathbf q^2/2\kappa$. Using

$$\int\frac{dQ_0}{2\pi}\frac{2g}{(g^2+Q_0^2)(a^2+Q_0^2)}=\frac{1}{a(a+g)},$$

one obtains

$$\Delta E=-\phi^2\int\!\frac{d^3q}{(2\pi)^3}\Big(\frac{4\pi}{\mathbf q^2}\Big)^2\frac{|\rho|^2}{cg+\mathbf q^2/2m_\mu}, \tag{5}$$

which is second-order perturbation theory for the Coulomb interaction. A numerical test of (4) against (5) for a slow dipole target gives the ratio 1.00000.

## Why $T_1$ needs a subtraction

At $Q^2=0$ the optical theorem reads $\mathrm{Im}\,T_1=\nu\sigma(\nu)/4\pi$, with $\sigma$ the photoabsorption cross-section at leading order in $\alpha$. If $T_1$ vanished at large $|\nu|$, Cauchy's theorem and evenness in $\nu$ would give

$$T_1(0,0)=\frac2\pi\int_0^\infty\frac{d\nu'}{\nu'}\,\mathrm{Im}\,T_1(\nu',0)=\frac{1}{2\pi^2}\int_0^\infty\sigma\,d\nu'>0. \tag{6}$$

Gauge invariance fixes the same quantity, reached along real photons, to be $-1/(Mc^2)<0$. The two signs contradict each other, so the premise is false. There is also an empirical reason: the proton's cross-section does not fall at high energy, and the integral in (6) diverges.

A charge in a fixed well shows what is lost. Its amplitude consists of a contact term, equal to $-1$ in units with $\hbar=m=e/c=1$, and a sum over excited states. The contact term has no imaginary part. In the well specified below, at frequency 0.4 and in the dipole approximation (the wave vector of the light is set to zero), the direct amplitude is 0.11516. The unsubtracted spectral sum gives 1.11516, too large by the missing unit, while the subtracted sum gives 0.11516.

Now let $\bar T_i=T_i-T_i^B$, where $B$ denotes the Born part. A cross-section that is constant or slowly rising makes $T_1$ grow roughly like $\nu$, more slowly than $\nu^2$. Cauchy's theorem can then be applied to $[\bar T_1(\nu,Q^2)-\bar T_1(0,Q^2)]/\nu^2$:

$$\bar T_1(\nu,Q^2)=\bar T_1(0,Q^2)+\frac{2\nu^2}{\pi}\int_{\rm inel}\frac{d\nu'\,\mathrm{Im}\,T_1(\nu',Q^2)}{\nu'(\nu'^2-\nu^2)}. \tag{7}$$

For $T_2$, equation (2) gives

$$T_2=\frac{Q^2}{\mathbf q^2}\Big(T_1+\frac{Q^2}{\mathbf q^2}T^{00}\Big). \tag{8}$$

At fixed $Q^2$ the prefactor falls as $\nu^{-2}$. If the longitudinal term in the bracket grows no faster than $T_1$, then $T_2$ falls roughly as $1/\nu$ and needs no subtraction.

## The Born amplitude

The Born part is a proton propagating between two vertices $\Gamma^\mu(q)=F_1\gamma^\mu-\frac{F_2}{4K}[\gamma^\mu,\not q]$, with the Dirac and Pauli form factors at $Q^2$. Let $\mathbf q$ point along $z$ and take the $x$ component, which is $T_1$. Since $\gamma^x$ anticommutes with $\not q$, the incoming vertex is $\gamma^x(F_1-f\!\not q)$ and the outgoing one $\gamma^x(F_1+f\!\not q)$, where $f=F_2/2K$. Moving one $\gamma^x$ to the other, with $(\gamma^x)^2=-1$, gives the numerator of the direct graph for a proton of momentum $P=(K,\mathbf 0)$:

$$N=\tfrac12\mathrm{Tr}\big[(\not P+K)(F_1-f\!\not q)(\not P+\not q-K)(F_1-f\!\not q)\big].$$

The $F_1^2$ term is $2K\nu F_1^2$. The mixed trace is $4Kq^2=-4KQ^2$, and its coefficient $-F_1f$ turns it into $2F_1F_2Q^2$. The last trace is $2[2K^2\nu^2+2K^2Q^2-Q^2K\nu]$, multiplied by $f^2$. With $G_M=F_1+F_2$ the sum can be arranged as

$$N=Q^2G_M^2+(2K\nu-Q^2)\Big(F_1^2+\frac{\nu F_2^2}{2K}\Big). \tag{9}$$

The propagator denominator is $2K\nu-Q^2$. The crossed graph follows from $\nu\to-\nu$, which cancels the term odd in $\nu$. The couplings and the normalization give the factor $-1/(2Kc)$, and $Kc=Mc^2$, so

$$T_1^B=\frac{1}{Mc^2}\left[\frac{Q^4G_M^2}{Q^4-4K^2\nu^2}-F_1^2\right]. \tag{10}$$

The limits $\nu\to0$ and $Q^2\to0$ do not commute. Taking $Q^2\to0$ first gives the Thomson value, $-1.53\times10^{-8}$ Å. Taking $\nu\to0$ first gives $(\mu_p^2-1)/(Mc^2)=1.04\times10^{-7}$ Å, where $\mu_p=G_M(0)$. The full amplitude is thus not regular at the origin.

## The slope at low $Q^2$

Removing the Born part removes the one-proton poles, and the Born amplitude, with its direct and crossed graphs taken together, conserves current by itself. Hence $\bar T^{\mu\nu}$ is conserved and regular at small $q$. Expanding (1), the coefficients of $u^\mu q^\nu+q^\mu u^\nu$ and of $q^\mu q^\nu$ are

$$\frac{\nu\bar T_2}{Q^2}\qquad\text{and}\qquad\frac{1}{Q^2}\Big(-\bar T_1+\frac{\nu^2\bar T_2}{Q^2}\Big).$$

Both must be regular. The first requires $\bar T_2=Q^2b$, and the second then requires $\bar T_1=\nu^2b+Q^2a$, with $a$ and $b$ regular functions.

Their values at the origin follow from static fields. A transverse potential has $|\mathbf B|^2=Q^2|\mathbf A|^2$, and comparison with $\tfrac12\beta_M\mathbf B^2$ gives $a(0)=\beta_M$. A scalar potential has $|\mathbf E|^2=\mathbf q^2|A_0|^2$ and, by (2), $\bar T^{00}=(b-a)Q^2$. Comparison with $\tfrac12\alpha_E\mathbf E^2$ gives $b(0)-a(0)=\alpha_E$. To second order in $q$,

$$\bar T_1=(\alpha_E+\beta_M)\nu^2+\beta_MQ^2,\qquad \bar T_2=(\alpha_E+\beta_M)Q^2, \tag{11}$$

and therefore

$$\bar T_1(0,Q^2)=\beta_MQ^2+O(Q^4). \tag{12}$$

At $Q^2=0$, (7) and the optical theorem give $\alpha_E+\beta_M=\frac{1}{2\pi^2}\int\sigma\,d\nu/\nu^2$. Absorption fixes the sum of the polarizabilities, but the subtraction function needs $\beta_M$ separately.

The well mentioned above tests the magnetic statement. A unit charge moves in the $xz$ plane in $V=\tfrac12x^2+2z^2+0.1(x^2+z^2)^2$. The centre is fixed, so there is no recoil Born term. The static response to $A_x\propto e^{ikz}$, divided by $k^2$ at small $k$, is $-0.14913$. The energy in a uniform field, set equal to $-\tfrac12\beta B^2$, gives $\beta=-0.14914$. In the symmetric gauge about the centre, the diamagnetic part alone is $-\langle x^2+z^2\rangle/4=-0.15971$, so the agreement includes a positive paramagnetic part.

The split between Born and remainder affects the proton's slope. If only the pole in (10) is called elastic, $-F_1^2/(Mc^2)$ joins the subtraction function and adds $-2F_1'(0)/(Mc^2)$ to its slope, the prime denoting $d/dQ^2$. For the dipole form factors $G_E=G_M/\mu_p=(1+Q^2/\Lambda^2)^{-2}$ with $\Lambda=4\times10^5$ Å$^{-1}$, this is $3.2\times10^{-19}$ Å$^3$, as large as the $\beta_M$ used below. Equation (12) holds for the full Born subtraction.

## The energy kernel

Put $T_1=\bar T_1(0,Q^2)$ and $T_2=0$ in (4), with $Q_0=Q\cos\chi$, $d^4Q=4\pi Q^3\sin^2\!\chi\,dQ\,d\chi$ and $\tau=Q^2/4\kappa^2$:

$$\Delta E_{\rm sub}=\frac{2\phi^2}{\pi\kappa}\int_0^\infty\frac{dQ}{Q}\bar T_1(0,Q^2)\int_0^\pi\! d\chi\,\frac{\sin^2\!\chi\,(1+2\cos^2\!\chi)}{\tau+\cos^2\chi}.$$

From $\int_0^\pi d\chi/(\tau+\cos^2\chi)=\pi/\sqrt{\tau(1+\tau)}$ and $\sin^2\chi=(1+\tau)-(\tau+\cos^2\chi)$,

$$J=\int_0^\pi\frac{\sin^2\chi\,d\chi}{\tau+\cos^2\chi}=\pi\big(\sqrt{1+1/\tau}-1\big).$$

Writing $\cos^2\chi=(\tau+\cos^2\chi)-\tau$ in the other term gives $2(\pi/2-\tau J)$. The angular integral is $\pi+(1-2\tau)J=\pi\gamma(\tau)$, so

$$\Delta E_{\rm sub}=\frac{2\phi^2}{\kappa}\int_0^\infty\frac{dQ}{Q}\,\bar T_1(0,Q^2)\,\gamma(\tau),\quad \gamma=(1-2\tau)\sqrt{1+\tfrac1\tau}+2\tau. \tag{13}$$

For $Q\ll\kappa$, $\gamma\to2\kappa/Q$. With (12) the integrand is then constant, and momenta up to a small $\Lambda$ contribute $4\phi^2\beta_M\Lambda$. For $Q\gg\kappa$, $\gamma\to3/(4\tau)=3\kappa^2/Q^2$, and $\beta_MQ^2$ alone gives a logarithmic divergence.

A sharp cut at $\Lambda$ shows both regimes. Set $\tau=\sinh^2y$, with upper limit $x=\mathrm{arsinh}(\Lambda/2\kappa)$, and use $Q\,dQ=2\kappa^2d\tau$. The square-root term of $\int\gamma\,d\tau$ becomes

$$\int_0^x2\cosh^2\!y\,(1-2\sinh^2\!y)\,dy=\tfrac32x+\tfrac12\sinh2x-\tfrac18\sinh4x,$$

and the term $2\tau$ gives $\sinh^4x=\tfrac18(\cosh4x-4\cosh2x+3)$. Adding them,

$$\Delta E_\Lambda=4\kappa\phi^2\beta_M\big[\tfrac32x+\tfrac38-\tfrac12e^{-2x}+\tfrac18e^{-4x}\big]. \tag{14}$$

For $\Lambda\gg\kappa$ this tends to $6\kappa\phi^2\beta_M[\ln(\Lambda/\kappa)+\tfrac14]$. The polarizability fixes the coefficient of the logarithm in this cut-off expression, but not the scale at which the growth of $\bar T_1$ ends.

## The 2S level

Take the round inputs $\beta_M=3\times10^{-19}$ Å$^3$ and $\Lambda=4\times10^5$ Å$^{-1}$, with the model

$$\bar T_1(0,Q^2)=\frac{\beta_MQ^2}{(1+Q^2/\Lambda^2)^4}. \tag{15}$$

The atomic inputs are $\kappa=5.354\times10^4$ Å$^{-1}$ and $\phi^2=1.723\times10^6$ Å$^{-3}$. The scale in (14) is

$$4\kappa\phi^2\beta_M=4(5.354\times10^4)(1.723\times10^6)(3\times10^{-19})=1.107\times10^{-7}\ \text{Å}^{-1}.$$

Multiplication by $e^2=14.40$ eV Å gives $1.59\times10^{-6}$ eV. For the sharp cut, $\Lambda/2\kappa=3.735$, $x=2.028$, and the bracket is 3.409, so $\Delta E_\Lambda=5.44\times10^{-6}$ eV. The smooth model (15) in (13) gives

$$\Delta E_{\rm sub}(2S)=3.5\times10^{-6}\ \text{eV}=1.3\times10^{-7}\ \text{hartree}.$$

The shift is upward. In muonic hydrogen 2P lies above 2S, because vacuum polarization lowers 2S more. At this order a $P$ state has no density at the origin, so the 2P–2S interval shrinks by the same amount.

Momenta below $\kappa$ supply $1.44\times10^{-6}$ eV, or 41% of the model total. Those below $10^5$ Å$^{-1}$ supply $2.29\times10^{-6}$ eV, or 65%. Over this second range $\beta_MQ^2$ without the damping factor gives $2.45\times10^{-6}$ eV, 7% more than the model. In this model the slope therefore gives a fair account of the low range, but about a third of the total comes from above it.

Changing $\Lambda$ to $3\times10^5$ or $5\times10^5$ Å$^{-1}$ changes the shift to $2.9\times10^{-6}$ or $4.0\times10^{-6}$ eV. Replacing the damping factor by $e^{-4Q^2/\Lambda^2}$, which keeps the $Q^2$ and $Q^4$ coefficients, gives $3.4\times10^{-6}$ eV. These variations illustrate what $\beta_M$ leaves open; they are not an error bar for the proton. The elastic part and the inelastic dispersion integrals must be added to obtain the whole two-photon shift. The numerical output lists the main values and checks.

## Values computed for the example and the checks

```
SOLVABLE WELL (model units)
beta from transverse response   -0.14913
beta from uniform-field energy  -0.14914
diamagnetic part alone          -0.15971
frequency for dispersion check  0.4
T1 direct                       0.11516
T1 unsubtracted sum             1.11516
T1 subtracted sum               0.11516
PREFACTOR CHECK
covariant / perturbation theory 1.00000
KERNEL CHECK
4D integral / 1D formula        1.00000000
MUONIC HYDROGEN, INPUTS
muon mass                       206.7683 a.u.
proton mass                     1836.1527 a.u.
reduced mass                    185.8408 a.u.
kappa = muon mass * c           5.35448e+04 1/angstrom
K = proton mass * c             4.75491e+05 1/angstrom
2S density at origin            1.72338e+06 angstrom^-3
beta (round model input)        3.0e-19 angstrom^3
Lambda (round model input)      4.0e+05 1/angstrom
BORN AMPLITUDE T1
Q^2->0 first (Thomson)          -1.5347e-08 angstrom
nu->0 first, then Q^2->0        1.0436e-07 angstrom
slope moved by pole-only choice 3.228e-19 angstrom^3
SUBTRACTION SHIFT OF 2S
main result                     3.5045e-06 eV
main result, converted          1.2879e-07 hartree
part from Q < kappa             1.4411e-06 eV
low-Q limit used below          1.0e+05 1/angstrom
part below low-Q limit          2.2861e-06 eV
same, with beta Q^2 only        2.4488e-06 eV
beta Q^2 cut sharply at Lambda  5.4357e-06 eV
with Lambda = 3.0e+05 1/angstrom  2.9487e-06 eV
with Lambda = 5.0e+05 1/angstrom  3.9617e-06 eV
Gaussian profile, same Lambda   3.3590e-06 eV
```
